# How the Thermal Breakdown Voltage Falls with Ambient Temperature: verification in Python

```python
# Thermal breakdown of a uniform body with linear cooling and Arrhenius conductivity.
# Result under test: d ln(V_b)/d T0 = -1/(2*(T_c - T0)), where
#   T0  ambient temperature, V_b breakdown voltage (end of the low steady branch),
#   T_c body temperature at breakdown, theta = Ea/k, Ea activation energy.
# Steady balance per unit plate area: sigma(T)*V^2/d = H*(T - T0),
#   sigma conductivity, d thickness, H cooling coefficient of both faces together.
# V_b is found by direct maximization of the steady voltage over T.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

k_eV = const.k / const.e

# Rough values in the regime of a soda-lime glass plate
Ea = 0.85            # eV
T_amb = 425.0        # K, also the reference temperature of sigma_ref
sigma_ref = 5e-7     # S/m
d = 1e-3             # m
H = 45.0             # W/(m^2 K)
kappa = 1.0          # W/(m K)
heat_vol = 2.25e6    # J/(m^3 K)
freq = 50.0          # Hz
emissivity = 0.9
hop = 1e-9           # m, generous ionic hop length
eps_loss = 0.2       # dipolar part of the imaginary permittivity
C_electrode = 0.1    # F/m^2, each electrode
E_strength = 0.1     # MV/cm, rough electrical breakdown field
theta = Ea / k_eV


def arrhenius(T, th=theta):
    return sigma_ref * np.exp(-th * (1 / T - 1 / T_amb))


def linear_cooling(T, T0):
    return H * (T - T0)


def log_V2(T, T0, cooling=linear_cooling, sigma=arrhenius):
    return np.log(cooling(T, T0)) + np.log(d) - np.log(sigma(T))


def breakdown(T0, upper=None, cooling=linear_cooling, sigma=arrhenius):
    """Return T_c and V_b from a direct search for the maximum."""
    top = T0 + 150.0 if upper is None else upper
    res = minimize_scalar(lambda T: -log_V2(T, T0, cooling, sigma),
                          bounds=(T0 + 1e-3, top), method="bounded",
                          options={"xatol": 1e-7, "maxiter": 500})
    return res.x, np.exp(-0.5 * res.fun)


def slope_numeric(T0, step=0.1, **kw):
    return np.log(breakdown(T0 + step, **kw)[1]
                  / breakdown(T0 - step, **kw)[1]) / (2 * step)


def T_c_formula(T0, th=theta):
    return 0.5 * th * (1 - np.sqrt(1 - 4 * T0 / th))


# Slope law and closed forms for weak and strong activation
worst = 0.0
for energy, T0 in [(0.15, 400.0), (0.2, 400.0), (0.4, 300.0),
                   (0.85, 425.0), (1.2, 350.0)]:
    th = energy / k_eV
    sig = lambda T, th=th: arrhenius(T, th)
    Tc_num, Vb_num = breakdown(T0, upper=th / 2, sigma=sig)
    Tc = T_c_formula(T0, th)
    assert abs(Tc_num - Tc) < 1e-2
    Vb_closed = np.sqrt(H * d * (Tc - T0) / sig(T0) * np.exp(-Tc / T0))
    assert abs(Vb_num / Vb_closed - 1) < 1e-8
    s_num = slope_numeric(T0, upper=th / 2, sigma=sig)
    error = abs(s_num * (-2) * (Tc - T0) - 1)
    worst = max(worst, error)
    assert error < 1e-5
    apparent = -2 * k_eV * T0**2 * s_num
    assert abs(apparent / (energy * (T0 / Tc)**2) - 1) < 1e-5

# The maximum exists only for theta > 4*T0
T_grid = np.linspace(1.001, 20, 20001) * T_amb
for ratio, monotone in [(3.8, True), (4.2, False)]:
    sig = lambda T, r=ratio: arrhenius(T, r * T_amb)
    rising = np.all(np.diff(log_V2(T_grid, T_amb, sigma=sig)) > 0)
    assert bool(rising) == monotone

# Main example
T_c, V_b = breakdown(T_amb)
T_c = T_c_formula(T_amb)
dT_c = T_c - T_amb
slope = slope_numeric(T_amb)
h = 0.05
curvature = (log_V2(T_c + h, T_amb) - 2 * log_V2(T_c, T_amb)
             + log_V2(T_c - h, T_amb)) / h**2
assert abs(curvature * dT_c**2 / -(1 - 2 * T_c / theta) - 1) < 1e-4
shift_Tc = 1 / (1 - 2 * T_c / theta)
shift_num = (breakdown(T_amb + 1)[0] - breakdown(T_amb - 1)[0]) / 2
assert abs(shift_num - shift_Tc) < 1e-3
part_cooling = 0.5 * (shift_Tc - 1) / dT_c
part_sigma = -0.5 * theta / T_c**2 * shift_Tc
assert abs((part_cooling + part_sigma) / slope - 1) < 1e-5
sigma_ratio = arrhenius(T_c) / arrhenius(T_amb)
assert abs(sigma_ratio / np.exp(T_c / T_amb) - 1) < 1e-10


def frozen_gap(rise):
    """ln V_b minus ln V at the old T_c after the ambient has risen."""
    return np.log(breakdown(T_amb + rise)[1]) - 0.5 * log_V2(T_c, T_amb + rise)


assert frozen_gap(0.1) > 0
assert abs(frozen_gap(0.2) / frozen_gap(0.1) - 4) < 0.1

# Heating in time below and above V_b
heat_area = heat_vol * d
tau = heat_area / H


def heat_up(V):
    def rate(t, y):
        return [(arrhenius(y[0]) * V**2 / d - H * (y[0] - T_amb)) / heat_area]

    def escaped(t, y):
        return y[0] - (T_c + 60)
    escaped.terminal = True
    return solve_ivp(rate, (0, 200 * tau), [T_amb], method="LSODA",
                     events=escaped, rtol=1e-9, atol=1e-9)


below, above = heat_up(0.99 * V_b), heat_up(1.01 * V_b)
T_settled = brentq(lambda T: log_V2(T, T_amb) - 2 * np.log(0.99 * V_b),
                   T_amb + 1e-3, T_c)
assert below.status == 0 and abs(below.y[0, -1] - T_settled) < 1e-3
assert above.status == 1
t_escape = above.t_events[0][0]


# Neglected effect: temperature profile inside the plate, field normal to it
def slab_breakdown(T0, kap):
    def voltage(T_mid):
        def half_plate(J):
            sol = solve_ivp(lambda x, y: [-J * y[1] / kap, J / arrhenius(y[0])],
                            (0, d / 2), [T_mid, 0.0], rtol=1e-9, atol=1e-9)
            return sol.y[:, -1]

        def mismatch(J):
            T_surf, phi = half_plate(J)
            return J * phi - 0.5 * H * (T_surf - T0)
        J0 = np.sqrt(arrhenius(T_mid) * H * (T_mid - T0) / d)
        J = brentq(mismatch, 0.5 * J0, 1.5 * J0)
        return 2 * half_plate(J)[1]
    res = minimize_scalar(lambda T: -voltage(T), bounds=(T0 + 8, T0 + 45),
                          method="bounded", options={"xatol": 1e-3})
    return -res.fun


assert abs(slab_breakdown(T_amb, 1e3 * kappa) / V_b - 1) < 1e-4
V_slab = slab_breakdown(T_amb, kappa)
slope_slab = np.log(slab_breakdown(T_amb + 1, kappa)
                    / slab_breakdown(T_amb - 1, kappa)) / 2

# Neglected effect: radiation, with the same total H at small overheating
rad = 2 * emissivity * const.Stefan_Boltzmann
H_rad = 4 * rad * T_amb**3
H_conv = H - H_rad
assert H_conv > 0


def radiative_cooling(T, T0):
    return rad * (T**4 - T0**4) + H_conv * (T - T0)


T_c_rad, V_rad = breakdown(T_amb, cooling=radiative_cooling)
slope_rad = slope_numeric(T_amb, cooling=radiative_cooling)
envelope_rad = -0.5 * H / radiative_cooling(T_c_rad, T_amb)
assert abs(slope_rad / envelope_rad - 1) < 1e-5


# Neglected effect: 1/T prefactor of ionic conductivity
def ionic(T):
    return arrhenius(T) * T_amb / T


T_c_ion, V_ion = breakdown(T_amb, sigma=ionic)
slope_ion = slope_numeric(T_amb, sigma=ionic)
assert abs(slope_ion * (-2) * (T_c_ion - T_amb) - 1) < 1e-5

# Other neglected effects
omega = 2 * np.pi * freq
E_peak = np.sqrt(2) * V_b / d
x_hop = const.e * hop * E_peak / (2 * const.k * T_amb)
hop_gain = np.sinh(x_hop) / x_hop - 1
dipolar = omega * const.epsilon_0 * eps_loss / sigma_ref
electrode = (2 / (omega * C_electrode)) / (d / arrhenius(T_c))
ripple = H * dT_c / (2 * omega * heat_area)
assert max(hop_gain, dipolar, electrode, ripple / dT_c) < 0.01
assert E_peak * 1e-8 < E_strength

V_warm = breakdown(T_amb + 10)[1]


def pct(new, old):
    return 100 * (new / old - 1)


print(f"Activation energy: {Ea:.2f} eV; theta = Ea/k: {theta:.0f} K")
print(f"Ambient: {T_amb:.0f} K; conductivity there: {sigma_ref:.1e} S/m")
print(f"Thickness: {d*1e3:.1f} mm; cooling, both faces: {H:.0f} W/(m^2 K)")
print(f"Highest ambient with a maximum, theta/4: {theta/4:.0f} K")
print(f"Upper stationary point (minimum): {theta - T_c:.0f} K")
print(f"Critical temperature T_c: {T_c:.2f} K")
print(f"Critical overheating dT_c: {dT_c:.3f} K")
print(f"Leading estimate k*T0^2/Ea: {T_amb**2/theta:.3f} K")
print(f"Conductivity ratio sigma(T_c)/sigma(T0): {sigma_ratio:.4f}")
print(f"Breakdown voltage V_b (rms): {V_b:.1f} V")
print(f"Slope of ln V_b, finite difference: {100*slope:.4f} %/K")
print(f"Slope of ln V_b, -1/(2 dT_c): {-50/dT_c:.4f} %/K")
print(f"Largest relative slope error, five cases: {worst:.1e}")
print(f"Shift dT_c(abs. temperature)/dT0: {shift_Tc:.4f} K/K")
print(f"Slope part from ln(dT_c): {100*part_cooling:+.4f} %/K")
print(f"Slope part from ln sigma(T_c): {100*part_sigma:+.4f} %/K")
print(f"Error of ln V with T frozen, 1 K rise: {frozen_gap(1.0):.2e}")
print(f"Apparent activation energy: {Ea*(T_amb/T_c)**2:.4f} eV")
print(f"V_b at ambient 10 K higher: {V_warm:.1f} V")
print(f"Ratio for 10 K, direct: {V_warm/V_b:.4f}")
print(f"Ratio for 10 K, constant slope: {np.exp(-5/dT_c):.4f}")
for T0 in (400.0, 425.0, 450.0):
    over = T_c_formula(T0) - T0
    print(f"Ambient {T0:.0f} K: dT_c {over:.2f} K, V_b {breakdown(T0)[1]:.0f} V,"
          f" slope {100*slope_numeric(T0):.3f} %/K")
print(f"Volume heat capacity: {heat_vol:.2e} J/(m^3 K)")
print(f"Thermal time constant: {tau:.1f} s")
print(f"At 0.99 V_b the plate settles at: {below.y[0, -1]:.2f} K")
print(f"At 1.01 V_b it passes T_c + 60 K after: {t_escape:.0f} s")
print(f"Thermal conductivity: {kappa:.1f} W/(m K)")
print(f"Inner profile: V_b {pct(V_slab, V_b):+.2f} %,"
      f" slope size {pct(slope_slab, slope):+.2f} %")
print(f"Emissivity: {emissivity:.1f}; radiative part of H: {H_rad:.1f} W/(m^2 K)")
print(f"Radiation: V_b {pct(V_rad, V_b):+.2f} %,"
      f" slope size {pct(slope_rad, slope):+.2f} %")
print(f"Radiation: overheating at breakdown {T_c_rad - T_amb:.2f} K")
print(f"1/T prefactor: V_b {pct(V_ion, V_b):+.2f} %,"
      f" slope size {pct(slope_ion, slope):+.2f} %")
print(f"1/T prefactor: overheating at breakdown {T_c_ion - T_amb:.2f} K")
print(f"Peak field: {E_peak*1e-8:.4f} MV/cm; rough strength: {E_strength:.1f} MV/cm")
print(f"Hop length {hop*1e9:.0f} nm: conductivity gain at peak {hop_gain:.1e}")
print(f"Dipolar loss (eps'' = {eps_loss:.1f}) / conduction loss: {dipolar:.1e}")
print(f"Electrode capacitance, each: {C_electrode:.1f} F/m^2")
print(f"Electrode / plate impedance at {freq:.0f} Hz: {electrode:.1e}")
print(f"Temperature ripple amplitude in the cycle: {ripple:.1e} K")
print("all tests passed")
```

Running it gives:

```
Activation energy: 0.85 eV; theta = Ea/k: 9864 K
Ambient: 425 K; conductivity there: 5.0e-07 S/m
Thickness: 1.0 mm; cooling, both faces: 45 W/(m^2 K)
Highest ambient with a maximum, theta/4: 2466 K
Upper stationary point (minimum): 9419 K
Critical temperature T_c: 445.08 K
Critical overheating dT_c: 20.083 K
Leading estimate k*T0^2/Ea: 18.312 K
Conductivity ratio sigma(T_c)/sigma(T0): 2.8498
Breakdown voltage V_b (rms): 796.4 V
Slope of ln V_b, finite difference: -2.4896 %/K
Slope of ln V_b, -1/(2 dT_c): -2.4896 %/K
Largest relative slope error, five cases: 1.2e-07
Shift dT_c(abs. temperature)/dT0: 1.0992 K/K
Slope part from ln(dT_c): +0.2470 %/K
Slope part from ln sigma(T_c): -2.7366 %/K
Error of ln V with T frozen, 1 K rise: 7.03e-04
Apparent activation energy: 0.7750 eV
V_b at ambient 10 K higher: 624.6 V
Ratio for 10 K, direct: 0.7843
Ratio for 10 K, constant slope: 0.7796
Ambient 400 K: dT_c 17.69 K, V_b 1546 V, slope -2.827 %/K
Ambient 425 K: dT_c 20.08 K, V_b 796 V, slope -2.490 %/K
Ambient 450 K: dT_c 22.65 K, V_b 443 V, slope -2.208 %/K
Volume heat capacity: 2.25e+06 J/(m^3 K)
Thermal time constant: 50.0 s
At 0.99 V_b the plate settles at: 441.17 K
At 1.01 V_b it passes T_c + 60 K after: 1478 s
Thermal conductivity: 1.0 W/(m K)
Inner profile: V_b -0.19 %, slope size +0.00 %
Emissivity: 0.9; radiative part of H: 31.3 W/(m^2 K)
Radiation: V_b +2.59 %, slope size -10.37 %
Radiation: overheating at breakdown 21.26 K
1/T prefactor: V_b +2.39 %, slope size -4.97 %
1/T prefactor: overheating at breakdown 21.13 K
Peak field: 0.0113 MV/cm; rough strength: 0.1 MV/cm
Hop length 1 nm: conductivity gain at peak 3.9e-05
Dipolar loss (eps'' = 0.2) / conduction loss: 1.1e-03
Electrode capacitance, each: 0.1 F/m^2
Electrode / plate impedance at 50 Hz: 9.1e-05
Temperature ripple amplitude in the cycle: 6.4e-04 K
all tests passed
```
